# Blocking and shot noise: one oxide trap against direct tunnelling: verification in Python

```python
# RESULT UNDER TEST: low-frequency shot noise S = 2 e I F (one-sided).
#   One trap, filled at rate c and emptied at rate g:  F = 1 - 2 c g/(c+g)^2,
#   so F = 1/2 only for c = g.  Direct tunnelling with transmission T:
#   F = 1 - <T^2>/<T>, which is 1 for an opaque oxide.
# SYMBOLS: F Fano factor, I mean current, V bias, D oxide thickness,
#   W depth of the relaxed trap level below the emitter Fermi level,
#   alpha = (trap depth)/D, energies in eV from the emitter Fermi level,
#   lengths in nm, masses in free-electron masses.
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(7)


def trap_fano(c, g):
    return 1 - 2 * c * g / (c + g) ** 2


# ---------- random event records: blocking, no blocking, frequency ----------
def window_fano(times, width):
    times = times[times > 50.0] - 50.0
    counts = np.bincount((times / width).astype(int))[:-2]
    return counts.var() / counts.mean()


def trap_record(c, g, n):
    waits = np.empty(2 * n)
    waits[0::2] = rng.exponential(1 / c, n)
    waits[1::2] = rng.exponential(1 / g, n)
    t = np.cumsum(waits)
    return t[0::2], t[1::2]


n_events = 2_000_000
record_fano = {}
for c, g in ((1.0, 1.0), (1.0, 2.0), (1.0, 10.0)):
    t_in, t_out = trap_record(c, g, n_events)
    record_fano[g] = window_fano(t_out, 50 * (1 / c + 1 / g))
    assert abs(record_fano[g] - trap_fano(c, g)) < 0.025  # sampling error

# same two steps, but the trap accepts any number of independent electrons
arrivals = np.cumsum(rng.exponential(1.0, n_events))
departures = arrivals + rng.exponential(1.0, n_events)
no_block = window_fano(departures, 50.0)
assert abs(no_block - 1) < 0.03


def spectrum_formula(c, g, alpha, w):
    lam = c + g
    return 1 - (2*c*g + 2*alpha*(1-alpha)*w**2) / (lam**2 + w**2)


c, g, alpha, seg = 1.0, 2.0, 0.3, 60.0
t_in, t_out = trap_record(c, g, n_events)
n_seg = int(t_in[-1] / seg) - 1
for harmonic in (10, 29, 95):
    w = 2 * np.pi * harmonic / seg
    amp = np.zeros(n_seg, complex)
    for t, q in ((t_in, alpha), (t_out, 1 - alpha)):
        t = t[t < n_seg * seg]
        k = (t / seg).astype(int)
        amp += q * np.bincount(k, np.cos(w * t), n_seg)
        amp += 1j * q * np.bincount(k, np.sin(w * t), n_seg)
    measured = np.mean(abs(amp) ** 2) / (seg * c * g / (c + g))
    assert abs(measured - spectrum_formula(c, g, alpha, w)) < 0.03


# ---------- evolution of the full distribution of transferred charge --------
def count_noise(in_l, out_l, in_r, out_r, d_empty=0.0, d_full=0.0):
    """Rate and Fano factor of charge counted at the collector.
    d_empty, d_full: direct events per time for an empty or a full trap."""
    n = 161
    stay = np.array([[-(in_l + in_r + d_empty), out_l],
                     [in_l, -(out_l + out_r + d_full)]])
    up = np.array([[d_empty, out_r], [0.0, d_full]])
    down = np.array([[0.0, 0.0], [in_r, 0.0]])
    gen = (np.kron(np.eye(n), stay) + np.kron(np.eye(n, k=-1), up)
           + np.kron(np.eye(n, k=1), down))
    span = 20.0
    step = expm(gen * span)
    p = np.zeros(2 * n)
    p[2 * (n // 2)] = 1.0
    q = np.arange(n) - n // 2
    mean, var = [], []
    for _ in range(2):
        p = step @ p
        marg = p.reshape(n, 2).sum(axis=1)
        mean.append(marg @ q)
        var.append(marg @ q**2 - (marg @ q) ** 2)
    return (mean[1]-mean[0]) / span, (var[1]-var[0]) / (mean[1]-mean[0])


def fermi(x):
    return 1 / (1 + np.exp(x))


for v in (1.0, 4.0, 40.0):  # bias eV/kT, level off the window centre
    fl, fr = fermi(-0.3 * v), fermi(0.7 * v)
    a, b, r, g = fl, 1 - fl, 2 * fr, 2 * (1 - fr)
    flow = a * g - b * r
    formula = 1 / np.tanh(v / 2) - 2 * flow / (a + b + r + g) ** 2
    rate, fano = count_noise(a, b, r, g)
    assert abs(fano - formula) < 1e-5
    assert abs(rate - flow / (a + b + r + g)) < 1e-6

bias_fano = {}
for v in (1, 4, 10, 40):  # equal couplings, level in the window centre
    f = fermi(-v / 2)
    bias_fano[v] = count_noise(f, 1 - f, 1 - f, f)[1]

rate, fano = count_noise(0.5, 0, 0, 0.5, 0.3, 0.3)
assert abs(fano - (0.5 * 0.25 + 0.3) / 0.55) < 1e-5  # parallel paths add


# ---------- many-fermion evolution on a chain (lead hopping 1) --------------
def chain_fano(hops):
    """hops = [w]: direct link; hops = [wl, wr]: one level between leads."""
    lead, extra = 200, len(hops) - 1
    size = 2 * lead + extra
    links = np.ones(size - 1)
    links[lead - 1:lead - 1 + len(hops)] = hops
    e, vec = np.linalg.eigh(np.diag(links, 1) + np.diag(links, -1))
    mean, var = [], []
    for t in (60.0, 180.0):
        amp = (vec[lead+extra:] * np.exp(-1j*e*t)) @ vec[:lead].T
        overlap = amp.conj().T @ amp
        mean.append(np.trace(overlap).real)
        var.append(mean[-1] - np.sum(abs(overlap) ** 2))
    return (var[1] - var[0]) / (mean[1] - mean[0])


def scattering_fano(hops):
    k = (np.arange(40000) + 0.5) * np.pi / 40000
    surface = np.exp(-1j * k)
    if len(hops) == 1:
        w2 = hops[0] ** 2
        trans = 4*w2*np.sin(k)**2 / abs(1 - w2*surface**2)**2
    else:
        l2, r2 = hops[0] ** 2, hops[1] ** 2
        green = 1 / (2 * np.cos(k) - (l2 + r2) * surface)
        trans = 4 * l2 * r2 * np.sin(k) ** 2 * abs(green) ** 2
    weight = np.sin(k)
    return 1 - np.sum(weight * trans**2) / np.sum(weight * trans)


chain = {}
for name, hops in (("opaque", [0.05]), ("open", [0.5]),
                   ("equal", [0.2, 0.2]),
                   ("unequal", [0.03**0.5, 0.09**0.5])):
    chain[name] = chain_fano(hops)
    assert abs(chain[name] - scattering_fano(hops)) < 0.01
# narrow-resonance law; tolerance covers the finite width over the band
assert abs(chain["equal"] - trap_fano(1, 1)) < 0.04
assert abs(chain["unequal"] - trap_fano(1, 3)) < 0.04
assert chain["opaque"] > 0.98

# ---------- worked example: 3 nm silica film --------------------------------
D, V, PHI, MOX = 3.0, 1.5, 3.1, 0.42
EF, TEMP, SIDE = 0.1, 300.0, 20.0
X_TRAP, W, NU = 1.46, 0.5, 1e12
KT = sc.k * TEMP / sc.e
HB2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m, eV nm^2
HBAR = sc.hbar / sc.e                              # eV s
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # Gaussian e^2, eV nm
EPS_OX, EPS_OPT, EPS_SI, R_TRAP = 3.9, 2.13, 11.7, 0.3
NODES, WEIGHTS = np.polynomial.legendre.leggauss(80)


def leg(x1, x2, level, bias=V, image=False):
    """exp(-2 integral of kappa) between two depths at a given energy."""
    x = x1 + (x2 - x1) * (NODES + 1) / 2
    height = PHI - bias * x / D - level
    if image:
        height = height - E2 / (4 * EPS_OPT) * (1 / x + 1 / (D - x))
    kappa = np.sqrt(MOX * np.maximum(height, 0) / HB2)
    return np.exp(-(x2 - x1) * (WEIGHTS @ kappa))


def rates(x, depth=W, bias=V, image=False):
    return (NU * leg(0, x, 0.0, bias, image),
            NU * leg(x, D, -depth, bias, image))


def transmission(energy, m_si, thick):
    """Sliced solution of the wave equation with mass jumps."""
    n = 300
    h = thick / n
    kl = np.sqrt(m_si * (energy + EF) / HB2)
    kr = np.sqrt(m_si * (energy + EF + V) / HB2)
    psi, u = np.ones_like(kl) + 0j, 1j * kr / m_si
    for j in reversed(range(n)):
        q = np.sqrt(MOX * (PHI - V * (j + 0.5) / n - energy) / HB2)
        ch, sh = np.cosh(q * h), np.sinh(q * h)
        psi, u = psi*ch - u*MOX/q*sh, u*ch - psi*q/MOX*sh
    incoming = (psi + u * m_si / (1j * kl)) / 2
    return kr / kl / abs(incoming) ** 2


at_fermi = np.array([0.0])
t_fermi = transmission(at_fermi, 0.92, D)[0]
log_ratio = np.log(t_fermi / transmission(at_fermi, 0.92, D - 0.5)[0])
assert abs(log_ratio - np.log(leg(0, D, 0.0)) * 0.5 / D) < 0.02

# direct current: silicon valleys (number, normal mass, in-plane mass)
de = 0.5 / 500
energy = -EF + (np.arange(500) + 0.5) * de
supply = KT * np.log1p(np.exp(-energy / KT))
flux = flux2 = 0.0
for number, m_x, m_par in ((2, 0.92, 0.19), (4, 0.19, (0.19*0.92)**0.5)):
    tr = transmission(energy, m_x, D)
    pre = number * m_par / (2 * HB2) / (2 * np.pi**2 * HBAR)
    flux += pre * np.sum(supply * tr) * de         # events per nm^2 s
    flux2 += pre * np.sum(supply * tr**2) * de
direct = flux * SIDE**2
deficit = flux2 / flux
assert deficit < 1e-9

c, g = rates(X_TRAP)
lam = c + g
trap_rate = c * g / lam
f_trap = trap_fano(c, g)
f_total = (f_trap * trap_rate + direct) / (trap_rate + direct)
assert direct < 0.1 * trap_rate
f_mod = count_noise(c/lam, 0, 0, g/lam, direct/lam, 0.0)[1]
x_bal = brentq(lambda x: np.log(np.divide(*rates(x))), 0.5, 2.5)

depths = (np.arange(3000) + 0.5) * D / 3000
cs, gs = np.array([rates(x) for x in depths]).T
weight = cs * gs / (cs + gs)
fs = trap_fano(cs, gs)
f_mean = np.sum(weight * fs) / np.sum(weight)
assert abs(f_mean - 0.75) < 0.01
near_half = np.sum(fs < 0.55) * D / 3000

ci, gi = rates(X_TRAP, image=True)
carriers = (1.08 * EF / HB2) ** 1.5 / (3 * np.pi**2)   # per nm^3
sheet = EPS_OX * (V / D) / (4 * np.pi * E2)            # per nm^2
depletion = 2 * np.pi * E2 * sheet**2 / (EPS_SI * carriers)
charging = E2 / (EPS_OX * R_TRAP)

print(f"record F, g/c = 1, 2, 10: {record_fano[1.0]:.3f}, "
      f"{record_fano[2.0]:.3f}, {record_fano[10.0]:.3f}")
print(f"formula F, g/c = 1, 2, 10: {trap_fano(1, 1):.3f}, "
      f"{trap_fano(1, 2):.3f}, {trap_fano(1, 10):.3f}")
print(f"record F, two steps without blocking: {no_block:.3f}")
for v, f in bias_fano.items():
    print(f"F of symmetric trap at eV/kT = {v}: {f:.4f}")
print(f"chain F, opaque link (hop 0.05): {chain['opaque']:.4f}")
print(f"chain F, more open link (hop 0.5): {chain['open']:.4f}")
print(f"chain F, coherent level, equal widths: {chain['equal']:.4f}")
print(f"chain F, coherent level, widths 1:3: {chain['unequal']:.4f}")
print(f"oxide thickness {D} nm, bias {V} V, field {10*V/D:.1f} MV/cm")
print(f"barrier {PHI} eV, oxide mass {MOX}, temperature {TEMP:.0f} K")
print(f"emitter Fermi energy above band edge: {EF} eV")
print(f"area side {SIDE:.0f} nm, trap depth {X_TRAP} nm")
print(f"trap level below emitter Fermi level: {W} eV")
print(f"rate prefactor: {NU:.1e} 1/s")
print(f"capture rate c: {c:.3e} 1/s")
print(f"emission rate g: {g:.3e} 1/s")
print(f"trap passages: {trap_rate:.3e} 1/s")
print(f"trap current: {trap_rate*sc.e*1e15:.3f} fA")
print(f"trap F: {f_trap:.4f}")
print(f"trap noise S: {2*sc.e**2*trap_rate*f_trap:.3e} A^2/Hz")
print(f"direct T at Fermi energy, heavy valley: {t_fermi:.2e}")
print(f"direct current density: {flux*sc.e*1e14:.2e} A/cm2")
print(f"direct passages in the area: {direct:.3e} 1/s")
print(f"direct current in the area: {direct*sc.e*1e15:.4f} fA")
print(f"upper bound on 1-F, direct: {deficit:.1e}")
print(f"F of trap plus direct current: {f_total:.4f}")
print(f"same, full trap blocks all direct current: {f_mod:.4f}")
print(f"area where direct equals trap current: {trap_rate/flux:.3e} nm2")
print(f"balanced depth (c = g): {x_bal:.4f} nm")
print(f"depth range with F < 0.55: {near_half:.3f} nm")
for dx in (-0.1, 0.1):
    print(f"F for trap {dx:+.1f} nm from balance: "
          f"{trap_fano(*rates(x_bal + dx)):.3f}")
print(f"F averaged over evenly spread traps: {f_mean:.4f}")
for bias in (1.3, 1.7):
    shifted = W + (bias - V) * X_TRAP / D
    print(f"F of the same trap at {bias} V: "
          f"{trap_fano(*rates(X_TRAP, shifted, bias)):.3f}")
for depth in (0.0, 1.0):
    # one-way rates: at 0.0 eV return to the emitter is as fast as capture
    # or half as fast, and including it raises F
    print(f"F without return to emitter, exit level {depth} eV below Fermi level: "
          f"{trap_fano(*rates(X_TRAP, depth)):.3f}")
print(f"F if exit prefactor is 3 times larger: {trap_fano(c, 3*g):.3f}")
print(f"with image forces: c {ci:.2e}, g {gi:.2e} 1/s, "
      f"F {trap_fano(ci, gi):.3f}")
print(f"electrode carrier density: {carriers*1e21:.2e} 1/cm3")
print(f"collector drop, full-depletion formula (too low for this degenerate electrode): {depletion:.3f} V")
print(f"thermal return factor to emitter: {np.exp(-W/KT):.1e}")
print(f"thermal filling factor from collector: {np.exp(-(V-W)/KT):.1e}")
print(f"charging energy, radius {R_TRAP} nm: {charging:.2f} eV")
print(f"second-electron level above Fermi level: {charging-W:.2f} eV")
print(f"corner frequency (c+g)/2pi: {lam/(2*np.pi)/1e3:.2f} kHz")
print(f"trap F far above the corner: "
      f"{spectrum_formula(c, g, X_TRAP/D, 1e4*lam):.4f}")
print("tests ok")
```

Running it gives:

```
record F, g/c = 1, 2, 10: 0.501, 0.558, 0.835
formula F, g/c = 1, 2, 10: 0.500, 0.556, 0.835
record F, two steps without blocking: 1.004
F of symmetric trap at eV/kT = 1: 2.0415
F of symmetric trap at eV/kT = 4: 0.6565
F of symmetric trap at eV/kT = 10: 0.5068
F of symmetric trap at eV/kT = 40: 0.5000
chain F, opaque link (hop 0.05): 0.9920
chain F, more open link (hop 0.5): 0.4457
chain F, coherent level, equal widths: 0.4746
chain F, coherent level, widths 1:3: 0.5965
oxide thickness 3.0 nm, bias 1.5 V, field 5.0 MV/cm
barrier 3.1 eV, oxide mass 0.42, temperature 300 K
emitter Fermi energy above band edge: 0.1 eV
area side 20 nm, trap depth 1.46 nm
trap level below emitter Fermi level: 0.5 eV
rate prefactor: 1.0e+12 1/s
capture rate c: 1.101e+05 1/s
emission rate g: 1.014e+05 1/s
trap passages: 5.280e+04 1/s
trap current: 8.459 fA
trap F: 0.5009
trap noise S: 1.358e-33 A^2/Hz
direct T at Fermi energy, heavy valley: 5.52e-14
direct current density: 1.08e-05 A/cm2
direct passages in the area: 2.686e+02 1/s
direct current in the area: 0.0430 fA
upper bound on 1-F, direct: 8.7e-14
F of trap plus direct current: 0.5034
same, full trap blocks all direct current: 0.5022
area where direct equals trap current: 7.862e+04 nm2
balanced depth (c = g): 1.4639 nm
depth range with F < 0.55: 0.061 nm
F for trap -0.1 nm from balance: 0.814
F for trap +0.1 nm from balance: 0.811
F averaged over evenly spread traps: 0.7511
F of the same trap at 1.3 V: 0.501
F of the same trap at 1.7 V: 0.500
F without return to emitter, exit level 0.0 eV below Fermi level: 0.727
F without return to emitter, exit level 1.0 eV below Fermi level: 0.727
F if exit prefactor is 3 times larger: 0.610
with image forces: c 8.95e+05, g 9.84e+05 1/s, F 0.501
electrode carrier density: 1.61e+20 1/cm3
collector drop, full-depletion formula (too low for this degenerate electrode): 0.056 V
thermal return factor to emitter: 4.0e-09
thermal filling factor from collector: 1.6e-17
charging energy, radius 0.3 nm: 1.23 eV
second-electron level above Fermi level: 0.73 eV
corner frequency (c+g)/2pi: 33.67 kHz
trap F far above the corner: 0.5004
tests ok
```
